# Fowler–Nordheim tunnelling through a barrier with a linear front ramp

## Result

An electron tunnels out of an emitter into an insulator under a high field. Without the field, the barrier does not jump to its full height \(\phi\) but rises to it linearly over a width \(w\). A uniform field \(F\) then tilts the whole barrier. Write the transmission as \(T\sim e^{-G}\). In the WKB approximation

\[
G=G_0\sqrt{1-\frac{qFw}{\phi}},\qquad 
G_0=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.
\]

Here \(G_0\) is the Fowler–Nordheim exponent of the abrupt barrier, \(w=0\). The result holds for the exponent, not for the prefactor of the current, and it rests on these assumptions:

- The electron's energy lies at the foot of the ramp, and \(\phi\) is measured from there.
- The field is the same inside the ramp and beyond it.
- The tunnelling mass \(m\) is constant.
- The peak stays above the electron's energy, \(qFw<\phi\), and the insulator is thicker than \(\phi/(qF)\), so that the electron leaves the barrier inside it.

The first three are easily broken at a real interface; the mass is treated only numerically, and the first two in closed form. For those two, what replaces the square root is derived below.

## The tilted barrier

The algebra uses atomic units, \(\hbar=m_e=q=1\), so \(F\) is the force on the electron, an energy per length. Let \(x=0\) be the foot of the ramp and let \(v(x)\) be the potential energy minus the electron's energy. The field lowers the potential energy by \(Fx\):

\[
v(x)=\begin{cases}\phi x/w-Fx, & 0<x<w,\\ \phi-Fx, & x>w.\end{cases}
\]

In the ramp, \(v=sx\) with slope

\[
s=\frac{\phi}{w}-F=\frac{H}{w},\qquad H=\phi-Fw .
\]

The condition \(Fw<\phi\) makes \(s\) positive. The barrier then climbs to its peak \(H\) at \(x=w\) and falls with slope \(-F\) until \(v=0\) at

\[
x_{\rm exit}=\frac{\phi}{F}.
\]

The exit point does not depend on \(w\). The ramp lowers the peak but leaves the length of the forbidden region unchanged.

## The WKB integral

Under the barrier the wave decays at the local rate \(\kappa=\sqrt{2mv}\). The transmission is a squared amplitude, which supplies a factor of two:

\[
G=2\int_0^{\phi/F}\kappa\,dx=2\sqrt{2m}\int_0^{\phi/F}\sqrt{v(x)}\,dx .
\]

The ramp contributes

\[
\int_0^w\sqrt{sx}\,dx=\frac23\sqrt{s}\,w^{3/2}=\frac23\,w\sqrt{sw}=\frac23\,w\sqrt H ,
\]

because \(sw=H\). On the far side use \(v\) itself as the variable. Since \(dv=-F\,dx\), and \(v\) runs from \(H\) down to zero,

\[
\int_w^{\phi/F}\sqrt{v}\,dx=\frac1F\int_0^H\sqrt v\,dv=\frac{2H^{3/2}}{3F}.
\]

The sum is

\[
\frac23\sqrt H\left(w+\frac HF\right)=\frac23\sqrt H\;\frac{Fw+H}{F}=\frac23\sqrt H\;\frac{\phi}{F},
\]

where the last step uses \(Fw+H=\phi\). Multiplying by \(2\sqrt{2m}\) gives

\[
G=\frac{4\sqrt{2m}}{3}\,\frac{\phi}{F}\sqrt{\phi-Fw}
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3F}\sqrt{1-\frac{Fw}{\phi}} ,
\]

which is the stated result. No expansion in \(Fw/\phi\) was made.

There is a geometric reading. The two sides of the barrier contributed \(\tfrac23\sqrt H\) times their own widths, so any triangular barrier gives

\[
\int\sqrt v\,dx=\frac23\times\text{base}\times\sqrt{\text{height}},
\]

wherever its apex sits. The abrupt barrier is a triangle of base \(\phi/F\) and height \(\phi\). The ramped barrier has the same base and height \(\phi-Fw\). The ratio of the exponents is therefore the square root of the ratio of the heights.

Direct quadrature of four barriers, with \(Fw/\phi\) equal to 0.16, 0.5, 0.8 and 0.95 and with different heights, widths and masses, reproduced the factor with a largest relative error of \(4\times10^{-16}\).

## Weak and strong fields

Let \(A=Fw/\phi\). For small \(A\),

\[
G_0-G=G_0\left(\frac A2+\frac{A^2}{8}+\dots\right).
\]

The exponent \(G_0\) is proportional to \(1/F\) and \(A\) to \(F\), so the first term does not depend on the field:

\[
G_0\frac A2=\frac{4\sqrt{2m}\,\phi^{3/2}}{3F}\cdot\frac{Fw}{2\phi}=\frac23\,w\sqrt{2m\phi}.
\]

This can be seen without the field. Crossing the first length \(w\) of an abrupt barrier of height \(\phi\) costs \(2w\sqrt{2m\phi}\) in the exponent. Crossing the ramp costs \(\tfrac43w\sqrt{2m\phi}\). The difference is \(\tfrac23w\sqrt{2m\phi}\). To leading order the ramp therefore multiplies \(e^{-G}\) by a constant. The prefactor adds to it: for the values of the worked example below the constant is 7.0, while the exact low-field gain from a flat emitter with the oxide mass is about 12 near the foot. This limit needs an insulator thick enough to contain the exit, which moves outward as \(1/F\).

At the other end, \(G\) goes to zero as \(Fw\) approaches \(\phi\). The WKB estimate \(e^{-G}\) requires a large exponent, so it fails before that point is reached. For \(Fw>\phi\) the ramp itself slopes downward, and an electron at the foot meets no barrier.

## What a Fowler–Nordheim plot shows

In a Fowler–Nordheim plot the logarithm of the current, after division by \(F^2\), is drawn against \(u=1/F\). Consider the part that comes from the exponent. Let \(B=FG_0\), which is independent of the field, and \(a=w/\phi\), so that \(A=a/u\). Then

\[
G=Bu\sqrt{1-\frac au}=B\sqrt{u^2-au}.
\]

The derivative is

\[
\frac{dG}{du}=B\,\frac{u-a/2}{\sqrt{u^2-au}}=B\,\frac{1-A/2}{\sqrt{1-A}} .
\]

Since \((1-A/2)^2=1-A+A^2/4\) exceeds \(1-A\), the plot is steeper than for an abrupt barrier, although the ramped barrier is lower. The excess is of second order:

\[
\frac{1-A/2}{\sqrt{1-A}}=\left(1-\frac A2\right)\left(1+\frac A2+\frac{3A^2}{8}+\dots\right)=1+\frac{A^2}{8}+\dots
\]

The first-order effect appears in the intercept. The tangent to \(G(u)\), extended to \(u=0\), has the value

\[
G-u\frac{dG}{du}=B\,\frac{(u^2-au)-(u^2-au/2)}{\sqrt{u^2-au}}=-\frac{Ba}{2\sqrt{1-A}} .
\]

A negative intercept of \(G\) is a gain in the apparent prefactor of the current. Within this model and for small \(A\), the slope gives nearly the full height \(\phi\) when the mass is known and the prefactor of the current varies as \(F^2\), and the ramp is hidden in the prefactor.

## An electron above the foot

Let the electron's energy lie at \(\varepsilon\) above the foot, with \(0<\varepsilon<H\), while \(\phi\) and \(H\) are still measured from the foot. The barrier is again a triangle, now of height \(H-\varepsilon\). It is entered where \(sx=\varepsilon\), that is at \(x=\varepsilon w/H\). Its base is

\[
\left(w-\frac{\varepsilon w}{H}\right)+\frac{H-\varepsilon}{F}
=(H-\varepsilon)\left(\frac wH+\frac1F\right)
=(H-\varepsilon)\frac{\phi}{FH},
\]

again by \(Fw+H=\phi\). The triangle rule gives

\[
G(\varepsilon)=\frac{4\sqrt{2m}}{3F}\,\frac{\phi}{H}\,(H-\varepsilon)^{3/2}.
\]

The abrupt barrier at the same energy has \((\phi-\varepsilon)^{3/2}\) in place of \((\phi/H)(H-\varepsilon)^{3/2}\), so the factor becomes

\[
\frac{G(\varepsilon)}{G_0(\varepsilon)}=\frac{\phi}{H}\left(\frac{H-\varepsilon}{\phi-\varepsilon}\right)^{3/2}.
\]

At \(\varepsilon=0\) this is \(\sqrt{H/\phi}\), as before. It decreases as \(\varepsilon\) grows, because \((H-\varepsilon)/(\phi-\varepsilon)\) does when \(H<\phi\). The ramp thus lowers the exponent by a larger fraction for electrons above its foot.

## A different field inside the ramp

Suppose that the field is \(fF\) inside the ramp and \(F\) beyond it. The peak is then \(\phi-fFw\), and the base of the triangle is

\[
w+\frac{\phi-fFw}{F}=\frac{\phi}{F}\left[1+(1-f)A\right].
\]

For an electron at the foot, division by the abrupt exponent at the same \(F\) gives

\[
\frac{G}{G_0}=\sqrt{1-fA}\,\left[1+(1-f)A\right]
=1+\left(1-\frac{3f}{2}\right)A+\dots
\]

With \(f=1\) the original factor returns. With \(f<1\) two things change: the peak is lowered less, and the exit moves outward, because less energy is gained in the ramp. To first order in \(A\) the benefit of the ramp vanishes at \(f=2/3\), and to that order a smaller \(f\) makes the ramp raise the exponent; at \(A=0.161\) the full formula puts the break-even at \(f=0.648\). Uniformity of the field is therefore an essential condition.

## Worked example: a thick interlayer in a high-k stack

Take electrons entering from silicon into the SiO\(_2\) interlayer of a thick-oxide, input/output type of high-k transistor. The values are rough: \(\phi=3.1\) eV, \(m=0.42\,m_e\), \(w=0.5\) nm, an interlayer of 4 nm, and a field of 10 MV/cm in the oxide, which is 1 V/nm. Then

\[
qFw=0.5\ \text{eV},\qquad A=\frac{0.5}{3.1}=0.161,\qquad \frac{\phi}{qF}=3.1\ \text{nm}.
\]

The peak is lowered to 2.6 eV. The exit lies inside the interlayer, so the high-k film beyond it does not enter the exponent. The slope constant is \(B=241.6\) MV/cm, or 2.416 eV/Å as an energy per length. Hence

\[
G_0=\frac{241.6}{10}=24.16,\qquad G=24.16\sqrt{1-0.161}=22.13 .
\]

The exponent falls by 8 per cent, and the exponential factor \(e^{-G}\) rises by \(e^{24.16-22.13}\approx7.6\); the prefactor changes as well, as the comparison with exact waves below shows. The constant low-field term accounts for 1.95 of the difference of 2.03.

A straight line fitted to the ramped exponent between 8 and 12 MV/cm has a slope of 242.5 MV/cm, within half a per cent of \(B\). With the mass held at its known value, \(\phi\propto(\text{slope})^{2/3}\) returns 3.11 eV. The line's intercept corresponds to a gain of 8.4, in agreement with the tangent formula, \(1.95/\sqrt{1-0.161}=2.13\) and \(e^{2.13}\approx8.4\). Within the stated model such a plot conceals the ramp, and it returns the barrier height if the prefactor of the current varies as \(F^2\). A prefactor that does not depend on the field would lower the slope by about \(2F\), some 20 MV/cm, and the inferred height by about 0.17 eV, for the ramped and the abrupt barrier alike. Effects treated in the next section do change the slope: the same fit returns 3.00 eV when the confined level follows the field, and 2.88 eV with two-band dispersion. These shifts come from those effects rather than from the ramp: the abrupt barrier returns 2.97 and 2.87 eV.

## How far the neglected effects move the numbers

Each effect is added alone, at the same oxide field, except that in-plane motion is added to confinement and one graded case is evaluated at the confined level. The joint effect of all of them was not computed.

**Confinement.** The field that drives injection also binds the electrons in a narrow well at the silicon surface. Their lowest level lies above the silicon band edge, where the ramp starts. A triangular well with a hard wall, the full surface field of 3.3 MV/cm and a mass of \(0.92\,m_e\) normal to the surface puts it at 0.39 eV. This is an upper estimate, since the electrons screen the field and the real wall is soft. A self-consistent well at 358 K gives about 0.35 eV with a hard wall and about 0.28 eV with the ramp as the wall. If both barriers are given the same level of 0.389 eV, the exponents become 19.76 for the abrupt barrier and 17.35 for the ramp, and the factor drops from 0.916 to 0.878. The ramp, however, is the softer wall and holds the lower level. With the self-consistent level of each barrier, about 0.32 eV for the abrupt one and 0.28 eV for the ramp, the exponents are 20.6 and 18.7, the factor is 0.908, and the gain from the exponents is 6.6. These values take the oxide mass in the ramp and a uniform field in the barrier. Including the charge that penetrates the barrier gives 0.910 and 6.4, and a mass falling linearly from \(0.92\,m_e\) across the ramp lowers its level to about 0.26 eV.

**In-plane motion.** An electron with in-plane energy \(E_\parallel\) and in-plane mass \(m_t\) in silicon keeps its in-plane momentum in the oxide, where the same momentum costs \(E_\parallel m_t/m\). The difference, \(E_\parallel(1-m_t/m)\), helps it through the barrier. If electrons alone supply the surface charge, the oxide field requires \(2.2\times10^{13}\) of them per cm\(^2\). With \(m_t=0.19\,m_e\) and all electrons in the lowest pair of valleys, the filling reaches 0.136 eV, which is worth 0.074 eV. This too is an upper estimate: in a self-consistent hard-wall well at 358 K only about two thirds of the electrons occupy the lowest subband, and about 40 per cent with the ramp as the wall. Added to the common level of 0.389 eV, this brings the factor to 0.870. Thermal spreading of the in-plane energies at 358 K, at fixed electron density, raises the current by a further 11 per cent.

**Graded permittivity.** If the composition changes across the ramp, the permittivity may change too. Let it fall linearly from 11.7 in silicon to 3.9 in the oxide. The displacement is continuous, so the local field is \(F\) times 3.9 over the local permittivity, and its mean over the ramp is

\[
f=\frac{3.9}{11.7-3.9}\ln\frac{11.7}{3.9}=0.549 .
\]

This is below \(2/3\), and the formula for a straight ramp gives a factor of 1.024. Quadrature of the actual, curved barrier gives 1.026. The small excess has the right sign: the field is weakest next to the silicon, so the barrier lies above the straight line from foot to peak. The exponent is now 24.78, larger than for the abrupt barrier, and, from the exponents alone, the gain of 7.6 has become a loss, \(e^{24.16-24.78}\approx0.54\). The outcome depends on the assumed profile and on the energy. If the inverse permittivity varies linearly instead, \(f=2/3\), the factor is 0.997 and the gain is 1.07. With the linear permittivity and the electron at the confined level of 0.389 eV the gain is 0.91.

**Image force.** With the optical permittivity 2.1 for the oxide, the image charge reduced by the factor \((11.7-2.1)/(11.7+2.1)\) for a silicon emitter, and the image plane at the foot of the ramp, both exponents fall by about 1.8. The factor hardly changes, at 0.912.

**Two-band dispersion.** In a gap \(E_g\) the decay rate may follow \(\kappa^2=2mv(1-v/E_g)\). To first order in \(v/E_g\), a triangle of height \(h\) loses the fraction

\[
\frac{\int v^{3/2}dx}{2E_g\int v^{1/2}dx}=\frac{2/5}{2\,(2/3)}\,\frac{h}{E_g}=0.3\,\frac{h}{E_g}
\]

of its exponent. The higher, abrupt triangle loses more, so the factor moves towards one. With \(E_g=9\) eV and the mass kept at \(0.42\,m_e\), it is 0.935. This uses the oxide gap inside the ramp too; if the gap opens linearly from 1.1 to 9 eV across the ramp, the factor is 0.928.

**Graded mass.** The mass may also change across the ramp. If it falls linearly from \(0.92\,m_e\) to \(0.42\,m_e\), the factor for an electron at the foot is 0.947 and the gain 3.6; if it rises linearly from \(0.19\,m_e\), they are 0.898 and 11.7. Both profiles are assumptions.

## Comparison with exact waves

The Schrödinger equation for this piecewise linear potential can be solved with Airy functions. A flat emitter was used, with the same mass as the oxide and an electron 0.389 eV above the foot. Multiplying the mass by \(\lambda^2\) multiplies the WKB exponent by \(\lambda\), while the prefactor varies slowly. Between \(\lambda=3\) and \(\lambda=6\), \(-\ln T\) grew by 17.42 per unit of \(\lambda\), against the WKB value of 17.35. The difference of 0.4 per cent is the remaining drift of the prefactor.

At the actual mass, the ramp raises the exact transmission by a factor of 13.1, while the exponents alone give 11.1. The prefactors of the two barriers thus differ by about 18 per cent in this case, a correction that the exponents do not contain. It depends on the emitter: with an emitter mass of \(0.92\,m_e\) the exact gain is 16.4, and with \(0.19\,m_e\) it is 9.6. For the lowest level bound in the silicon well at the full surface field, each barrier with its own level, the escape rate rises by 10.8 with the oxide mass throughout the ramp, and by 4.9 if the mass falls linearly from \(0.92\,m_e\) to \(0.42\,m_e\) across it. The correction grows as the energy falls: about 60 per cent at 0.1 eV and about 80 per cent close to the foot, where the exact gain is 13.9 against 7.6 from the exponents.

## The example and real devices

A barrier near 3.1 eV and a mass of 0.4 to 0.5 electron masses are usual rough values for silicon and SiO\(_2\). A transition region of 0.5 nm is plausible, but its straight profile is an assumption. The field is that of a stress measurement, not of normal operation: it puts 4 V across the interlayer and is about three quarters of a rough breakdown field of 13 MV/cm; the upper end of the fit window, 12 MV/cm, is close to that field. The interlayers of core logic transistors, about 1 nm or less, are too thin to contain the exit, and the formula does not apply to them. Of the assumptions that a real interface breaks, confinement shifts the ramped exponent most among those tried: by 4.8 with the upper estimate of the level, by 5.6 with in-plane filling added, and by about 3.5 with the self-consistent level. The permittivity profile matters most for the ramp's own effect, since, of the effects tried here one at a time, it alone removes the gain in the exponent; whether a loss results depends on the assumed profile and on the electron's energy. The factor 0.916 is thus a property of the stated model; applying it to a measured interface requires knowledge of the field and of the mass inside the transition region. The numerical output below lists the values of the worked example and of the main cases, not of every variant quoted above.

## Calculated quantities

```
barrier height phi                  3.10 eV
tunnelling mass                     0.42 m_e
ramp width w                        0.50 nm
oxide field F                       10.0 MV/cm
interlayer thickness                4.0 nm
energy drop across ramp qFw         0.500 eV
ratio qFw/phi                       0.1613
peak of tilted barrier              2.600 eV
exit point phi/(qF)                 3.100 nm
field that removes the barrier      62.0 MV/cm
abrupt exponent G0                  24.163
ramped exponent G                   22.128
factor from quadrature G/G0         0.91581
factor from formula                 0.91581
largest relative error in tests     4.4e-16
gain exp(G0-G)                      7.65
low-field limit of G0-G             1.949
low-field limit of gain             7.02
abrupt slope constant B             241.6 MV/cm
same B, as energy per length        2.416 eV/angstrom
local slope / B at F                1.00387
fit window                          8 to 12 MV/cm
fitted slope                        242.5 MV/cm
barrier inferred from fitted slope  3.108 eV
fitted intercept gain               8.38
oxide, silicon permittivity         3.9, 11.7
optical oxide permittivity          2.1
oxide gap for two-band dispersion   9.0 eV
silicon normal, in-plane mass       0.92, 0.19 m_e
silicon surface field               3.33 MV/cm
confined level, upper estimate      0.389 eV
electron sheet density              2.16e+13 cm^-2
in-plane filling energy             0.136 eV
its effective barrier reduction     0.074 eV
mean ramp field / F, graded case    0.549
effect included: abrupt exponent, ramped exponent, ratio
  stated model                 24.163   22.128   0.9158
  image force                  22.323   20.353   0.9118
  two-band dispersion          21.487   20.099   0.9354
  confined level               19.762   17.354   0.8782
  level + in-plane filling     18.954   16.486   0.8698
  graded permittivity          24.163   24.781   1.0256
thermal current gain at 358 K       1.114
exact-wave exponent at level        17.421
WKB exponent at level               17.354
exact transmission, ramped          4.608e-08
exact transmission, abrupt          3.525e-09
ramp gain at level, exact waves     13.07
ramp gain at level, WKB             11.10
rough breakdown field               13 MV/cm
field / rough breakdown field       0.77
```
